# Solution key: intrinsic diffusion coefficients in a Au–Ni couple

## Problem

A model Au–Ni couple is annealed at 1173 K for 3.6 × 10⁵ s and remains a single-phase solid solution. The $x$ axis points from the Au side to the Ni side, with $x=0$ at the initial contact plane in the laboratory frame. $N$ is the atomic fraction of Ni, and $g=\partial N/\partial x$. The readings below are invented for the exercise and are treated as free of error.

| Reading at the end of the anneal | Plane M | Plane P |
|---|---|---|
| $N$ | 0.5 | 0.8 |
| $g$ (m⁻¹) | 3850 | 5000 |
| interdiffusion coefficient $\tilde D$ (m²/s) | 1.63 × 10⁻¹⁴ | 6.84 × 10⁻¹⁵ |
| lattice velocity $v$ (m/s) | from the contact markers | 2.0 × 10⁻¹¹ |

Inert markers placed at the contact plane now lie in plane M, at $x_m=$ 33.8 µm. They have moved as $x_m=k\sqrt t$ with constant $k$. Other inert markers give the velocity at P.

**Find the intrinsic coefficients $D_{\mathrm{Ni}}$ and $D_{\mathrm{Au}}$ at plane P.**

The Darken equations, derived below, are

$$v=(D_{\mathrm{Ni}}-D_{\mathrm{Au}})\,g,\qquad \tilde D=(1-N)D_{\mathrm{Ni}}+N D_{\mathrm{Au}}.$$

## Wrong attempt (this answer is incorrect)

1. Differentiating $x_m=k\sqrt t$ gives $v_M=x_m/(2t)=$ 4.69 × 10⁻¹¹ m/s.
2. Solving the Darken equations at M gives
$$D_{\mathrm{Ni}}=\tilde D+N\frac{v}{g},\qquad D_{\mathrm{Au}}=\tilde D-(1-N)\frac{v}{g},$$
so $D_{\mathrm{Ni}}(M)=$ 2.24 × 10⁻¹⁴ m²/s and $D_{\mathrm{Au}}(M)=$ 1.02 × 10⁻¹⁴ m²/s.
3. "The intrinsic coefficients belong to the couple, so they have the same values at P."
4. Wrong answer: $D_{\mathrm{Ni}}(P)=$ 2.24 × 10⁻¹⁴ m²/s and $D_{\mathrm{Au}}(P)=$ 1.02 × 10⁻¹⁴ m²/s.

## Symptom

Put the wrong answer back into the Darken equations, with $N$ and $g$ of plane P:

- $\tilde D$ comes out as 1.26 × 10⁻¹⁴ m²/s, but the reading is 6.84 × 10⁻¹⁵ m²/s.
- $v$ comes out as 6.10 × 10⁻¹¹ m/s, but the reading is 2.0 × 10⁻¹¹ m/s.

The wrong answer contradicts both readings at P.

## Faulty line

Line 3 is at fault. The readings at M fix the two coefficients at the composition of M. They give no information about the coefficients at another composition. Lines 1 and 2 are correct.

## Mended derivation

**Premises.** Diffusion and lattice motion are one-dimensional. The molar volume is constant, so $C=C_{\mathrm{Au}}+C_{\mathrm{Ni}}$ is constant. Vacancies stay in local equilibrium through sources and sinks, and their concentration is neglected beside $C$. The ends of the couple are unreached by diffusion, and the laboratory frame is fixed to one of them. At the fixed temperature, $D_{\mathrm{Ni}}$ and $D_{\mathrm{Au}}$ may depend on $N$.

**Lattice frame.** Since $\partial N_{\mathrm{Au}}/\partial x=-g$, the fluxes at any plane are

$$J_{\mathrm{Ni}}=-C D_{\mathrm{Ni}}(N)\,g,\qquad J_{\mathrm{Au}}=+C D_{\mathrm{Au}}(N)\,g.$$

**Laboratory frame.** The moving lattice carries the atoms with it, so $J_i'=J_i+vC_i$. Adding the two continuity equations gives

$$\frac{\partial C}{\partial t}=-\frac{\partial}{\partial x}\left(J_{\mathrm{Ni}}'+J_{\mathrm{Au}}'\right)=0.$$

The total flux is therefore uniform in $x$. It vanishes at the fixed end, so it vanishes everywhere:

$$v=-\frac{J_{\mathrm{Ni}}+J_{\mathrm{Au}}}{C}=\left[D_{\mathrm{Ni}}(N)-D_{\mathrm{Au}}(N)\right]g.$$

Inserting this velocity into the Ni flux gives

$$J_{\mathrm{Ni}}'=-CD_{\mathrm{Ni}}\,g+CN(D_{\mathrm{Ni}}-D_{\mathrm{Au}})\,g=-C\tilde D(N)\,g,$$

$$\tilde D(N)=(1-N)D_{\mathrm{Ni}}(N)+N D_{\mathrm{Au}}(N).$$

Because $J_{\mathrm{Au}}'=-J_{\mathrm{Ni}}'$ and $\partial C_{\mathrm{Au}}/\partial x=-Cg$, Au obeys Fick's law with the same $\tilde D$. Continuity then gives

$$\frac{\partial N}{\partial t}=\frac{\partial}{\partial x}\left(\tilde D(N)\frac{\partial N}{\partial x}\right).$$

Every quantity in the Darken equations belongs to one plane. The solved forms in line 2 must therefore take $N$, $g$, $v$ and $\tilde D$ from P.

**Plane P.** The velocity term is $v/g=$ 4.00 × 10⁻¹⁵ m²/s. Hence

- $D_{\mathrm{Ni}}(P)=\tilde D+N v/g=$ **1.00 × 10⁻¹⁴ m²/s**
- $D_{\mathrm{Au}}(P)=\tilde D-(1-N)v/g=$ **6.04 × 10⁻¹⁵ m²/s**

These values reproduce both readings at P.

## Size of the error

| Quantity at P | Wrong (m²/s) | Correct (m²/s) | Wrong/correct |
|---|---|---|---|
| $D_{\mathrm{Ni}}$ | 2.24 × 10⁻¹⁴ | 1.00 × 10⁻¹⁴ | 2.23 |
| $D_{\mathrm{Au}}$ | 1.02 × 10⁻¹⁴ | 6.04 × 10⁻¹⁵ | 1.69 |

In this model couple the slip makes both intrinsic coefficients at P too large. It also overstates $\tilde D$ there by a factor of 1.85 and the lattice velocity by a factor of 3.05.